\section*{Noise Figure of an Optical Amplifier and Its High-Gain Limit}

\subsection*{1. Premises and conventions}

\begin{itemize}
\item Light is counted in modes. The signal occupies one mode: one polarization, one spatial profile, one time window of length $\tau$. The photon number in this mode is $n$, with probability $p_n$.
\item The amplifier is linear and uniform. Its emission coefficient $a$ and absorption coefficient $b$ (both per unit length) depend neither on $n$ nor on the position $z$. Over a step $dz$, the number changes as
\begin{align*}
n\to n+1 &\quad\text{with probability } a(n+1)\,dz,\\
n\to n-1 &\quad\text{with probability } b\,n\,dz .
\end{align*}
The part $an$ is stimulated emission, the part $a$ is spontaneous emission into the mode.
\item Net gain is positive: $g=a-b>0$. The length is $L$ and the power gain is $G=e^{gL}>1$.
\item The input is shot-noise limited: its photon number is Poisson distributed with mean $m_0$, so its variance is also $m_0$.
\item The detector counts every photon and adds no noise. It accepts $K$ modes in all: the signal mode and $K-1$ modes that are empty at the input. The modes are statistically independent and have the same $a$ and $b$.
\item The signal-to-noise ratio is
\begin{equation}
\mathrm{SNR}=\frac{S^2}{V},
\label{snr}
\end{equation}
where $S$ is the part of the mean count caused by the input signal and $V$ is the variance of the total count. Ratios $x$ of this kind, noise figures and power gains are converted to decibels by $10\log_{10}x$.
\item The noise figure $F$ is $\mathrm{SNR}_{\rm in}/\mathrm{SNR}_{\rm out}$ for a Poisson input, in the limit of large $m_0$ at fixed $G$ and $K$. The input SNR refers to the signal mode before any element.
\end{itemize}

For a medium with upper and lower population densities $N_2,N_1$ and cross sections $\sigma_e,\sigma_a$ for emission and absorption, $a=\sigma_eN_2$ and $b=\sigma_aN_1$. The spontaneous emission factor is defined as
\begin{equation}
n_{\rm sp}=\frac{a}{a-b}=\frac{\sigma_eN_2}{\sigma_eN_2-\sigma_aN_1}.
\label{nsp}
\end{equation}
Since $b\ge0$ and $a-b>0$, the numerator is at least as large as the denominator. Hence $n_{\rm sp}\ge1$, with equality when $b=0$.

\subsection*{2. From transition rates to moments}

Collecting the transitions into and out of the state $n$ gives
\begin{equation}
\frac{dp_n}{dz}=a\,n\,p_{n-1}+b(n+1)p_{n+1}-\big[a(n+1)+bn\big]p_n .
\label{master}
\end{equation}
Multiply by a polynomial $f(n)$ and sum over $n$, for distributions whose moments converge. In the first term replace $n$ by $n+1$, in the second replace $n$ by $n-1$. All terms then contain $p_n$, and
\begin{equation}
\frac{d\langle f\rangle}{dz}=\big\langle a(n+1)[f(n+1)-f(n)]+bn[f(n-1)-f(n)]\big\rangle .
\label{rule}
\end{equation}

\paragraph{Mean.} Take $f=n$ and write $m=\langle n\rangle$. The brackets are $+1$ and $-1$, so
\begin{equation}
\frac{dm}{dz}=a(m+1)-bm=gm+a .
\label{meaneq}
\end{equation}
With $m(0)=m_0$ the solution is
\begin{equation}
m(z)=m_0e^{gz}+\frac ag\,(e^{gz}-1).
\label{meanz}
\end{equation}
At the output,
\begin{equation}
m=Gm_0+N,\qquad N=n_{\rm sp}(G-1).
\label{mean}
\end{equation}
$N$ is the mean number of amplified spontaneous photons per mode. The signal part of the mean is $S=Gm_0$.

\paragraph{Second factorial moment.} Take $f=n(n-1)$ and write $Q=\langle n(n-1)\rangle$. The differences are
\begin{align*}
f(n+1)-f(n)&=(n+1)n-n(n-1)=2n,\\
f(n-1)-f(n)&=(n-1)(n-2)-n(n-1)=-2(n-1).
\end{align*}
Inserting them in \eqref{rule} and using $n(n+1)=n(n-1)+2n$ gives
\begin{equation}
\frac{dQ}{dz}=2a(Q+2m)-2bQ=2gQ+4am .
\label{Qeq}
\end{equation}

\paragraph{Excess variance.} The variance is $\langle n^2\rangle-m^2=Q+m-m^2$. Define its excess over the Poisson value $m$ as
\begin{equation}
D=Q-m^2,\qquad \mathrm{Var}(n)=m+D .
\label{Ddef}
\end{equation}
For Poisson light $D=0$. From \eqref{meaneq} and \eqref{Qeq},
\begin{equation}
\frac{dD}{dz}=2gQ+4am-2m(gm+a)=2gD+2am .
\label{Deq}
\end{equation}
The term $2gD$ amplifies excess noise already present. The term $2am$ creates new excess noise in proportion to the local mean.

\subsection*{3. Output variance}

Multiply \eqref{Deq} by $e^{-2gz}$. The left side and the term $2gD$ combine to the derivative of $De^{-2gz}$. Integration from $0$ to $L$ gives
\begin{equation}
D(L)=G^2D(0)+G^2\int_0^L2a\,m(z)\,e^{-2gz}\,dz .
\label{Dint}
\end{equation}
Insert \eqref{meanz} and use $a/g=n_{\rm sp}$. The two exponentials integrate to
\begin{equation*}
\int_0^L2a\,m\,e^{-2gz}dz
=2n_{\rm sp}(m_0+n_{\rm sp})\Big(1-\frac1G\Big)-n_{\rm sp}^2\Big(1-\frac1{G^2}\Big).
\end{equation*}
Multiplication by $G^2$ yields
\begin{equation*}
2n_{\rm sp}m_0G(G-1)+n_{\rm sp}^2(G-1)\big[2G-(G+1)\big]
=2Gm_0N+N^2 .
\end{equation*}
The amplifier therefore acts on the pair $(m,D)$ as
\begin{equation}
m\to Gm+N,\qquad D\to G^2D+2GmN+N^2,
\label{map}
\end{equation}
where $m$ and $D$ on the right of each arrow are input values. This map holds for any input distribution with finite second moment, and it is what cascades require.

For a Poisson input, $D(0)=0$, and the variance in the signal mode is
\begin{equation}
V_{\rm s}=Gm_0+N+2Gm_0N+N^2 .
\label{Vs}
\end{equation}
The four terms are, in order:
\begin{itemize}
\item shot noise of the amplified signal;
\item shot noise of the spontaneous light;
\item signal--spontaneous beat noise;
\item spontaneous--spontaneous beat noise.
\end{itemize}
Each of the $K-1$ initially empty modes follows from \eqref{Vs} with $m_0=0$ and has variance $N+N^2$. Variances of independent counts add, so the total is
\begin{equation}
V=Gm_0(1+2N)+KN(1+N).
\label{V}
\end{equation}

\subsection*{4. The same noise as a photocurrent}

Let $q$ be the elementary charge and $h\nu$ the photon energy. The current averaged over the window is $i=qn/\tau$, so count variances are multiplied by $q^2/\tau^2$.

The averaging has the impulse response $1/\tau$ over a time $\tau$. Its frequency response is 1 at zero frequency. By Parseval's theorem its squared magnitude integrates to $1/\tau$ over positive and negative frequencies. The one-sided noise bandwidth is half of this, $B=1/(2\tau)$.

The input power is $P=m_0h\nu/\tau$. One polarization supplies one mode per unit product of time and optical bandwidth, so $N$ photons per mode correspond to the spectral power density $\rho=Nh\nu$. Then the shot noise and the beat noise of the signal become
\begin{equation}
\frac{q^2}{\tau^2}Gm_0=2q\Big(\frac{q\,GP}{h\nu}\Big)B,\qquad
\frac{q^2}{\tau^2}\,2Gm_0N=4\Big(\frac{q}{h\nu}\Big)^2GP\,\rho\,B .
\label{current}
\end{equation}
The photon-count SNR is thus the ratio of squared signal current to current variance in the bandwidth $B$.

\subsection*{5. Noise figure}

At the input $S=m_0$ and $V=m_0$, hence $\mathrm{SNR}_{\rm in}=m_0$. At the output $S=Gm_0$ and $V$ is given by \eqref{V}. The ratio is
\begin{equation}
\frac{\mathrm{SNR}_{\rm in}}{\mathrm{SNR}_{\rm out}}
=\frac{m_0V}{G^2m_0^2}
=\frac{1+2N}{G}+\frac{KN(1+N)}{G^2m_0}.
\label{ratio}
\end{equation}
The last term comes from spontaneous light alone. It vanishes as $m_0\to\infty$. What remains is the noise figure
\begin{equation}
\boxed{F=\frac{1+2N}{G}=2n_{\rm sp}\,\frac{G-1}{G}+\frac1G .}
\label{F}
\end{equation}
The first term of the last form is signal--spontaneous beat noise, the second is shot noise of the amplified signal. Their ratio is $2N$, so at fixed $n_{\rm sp}$ the beat noise dominates when $G$ is large.

For a finite signal, \eqref{F} may replace \eqref{ratio} when
\begin{equation}
r=\frac{KN(1+N)}{Gm_0(1+2N)}\ll1,
\label{cond}
\end{equation}
since the ratio in \eqref{ratio} equals $F(1+r)$.

\paragraph{High-gain limit.} Rewrite \eqref{F} as
\begin{equation}
F=2n_{\rm sp}-\frac{2n_{\rm sp}-1}{G}.
\label{Frise}
\end{equation}
Because $2n_{\rm sp}-1>0$, $F$ rises with $G$ at fixed $n_{\rm sp}$. It starts from 1 at $G=1$ and approaches
\begin{equation}
F_\infty=2n_{\rm sp}\ge2 .
\label{limit}
\end{equation}
In decibels the bound is $10\log_{10}2=3.01$ dB: the 3 dB limit. It is reached in the limit $G\to\infty$ with $b=0$. At finite gain the condition $n_{\rm sp}\ge1$ gives the weaker bound
\begin{equation}
F\ge2-\frac1G ,
\label{finite}
\end{equation}
which lies below 2. The 3 dB limit is therefore a statement about high gain.

\subsection*{6. Passive loss}

Consider an element with $a=0$, $b>0$ and transmission $T=e^{-bL}$. Equations \eqref{meaneq} and \eqref{Deq} reduce to $dm/dz=-bm$ and $dD/dz=-2bD$. Hence
\begin{equation}
m\to Tm,\qquad D\to T^2D .
\label{loss}
\end{equation}
This is the map \eqref{map} with $G$ replaced by $T$ and $N=0$. Inserting the same replacements in $F=(1+2N)/G$ gives
\begin{equation}
F_{\rm loss}=\frac1T .
\label{Floss}
\end{equation}
A Poisson input has $D=0$ and keeps $D=0$, so the output variance equals the reduced mean. The SNR falls from $m_0$ to $Tm_0$, in agreement with \eqref{Floss}.

\subsection*{7. Cascades}

Let stage 1 have $(G_1,N_1)$ and stage 2 have $(G_2,N_2)$. Either may be an amplifier or a loss, with $G_j$ the gain or transmission. For a Poisson input, stage 1 delivers
\begin{equation*}
m_1=G_1m_0+N_1,\qquad D_1=2G_1m_0N_1+N_1^2 .
\end{equation*}
Its output is in general no longer Poisson distributed, so stage 2 must be treated with the full map \eqref{map}:
\begin{align*}
m_2&=G_1G_2m_0+(G_2N_1+N_2),\\
D_2&=G_2^2D_1+2G_2m_1N_2+N_2^2\\
&=2G_1G_2m_0(G_2N_1+N_2)+(G_2N_1+N_2)^2 .
\end{align*}
These have the form of a single stage with
\begin{equation}
G_{12}=G_1G_2,\qquad N_{12}=G_2N_1+N_2 .
\label{compose}
\end{equation}
The same holds for the initially empty modes, by setting $m_0=0$. Equation \eqref{F} in the form $(1+2N)/G$ thus applies to the pair:
\begin{align}
F_{12}&=\frac{1+2G_2N_1+2N_2}{G_1G_2}
=\frac{2N_1}{G_1}+\frac{1+2N_2}{G_1G_2}\nonumber\\
&=\Big(F_1-\frac1{G_1}\Big)+\frac{F_2}{G_1}
=F_1+\frac{F_2-1}{G_1}.
\label{two}
\end{align}
Here $F_2$ is the noise figure that stage 2 has by itself with a Poisson input. Since a pair is equivalent to one stage, a further stage can be attached in the same way. By induction,
\begin{equation}
\boxed{F=F_1+\frac{F_2-1}{G_1}+\frac{F_3-1}{G_1G_2}+\cdots}
\label{friis}
\end{equation}

\paragraph{Input coupling.} Let a fraction $\eta$ of the light enter the amplifier. Stage 1 is then a loss with $F_1=1/\eta$ and $G_1=\eta$, and
\begin{equation}
F_{\rm in}=\frac1\eta+\frac{F-1}{\eta}=\frac F\eta .
\label{coupling}
\end{equation}

\paragraph{Output coupling.} If the same loss follows the amplifier, \eqref{two} gives
\begin{equation}
F_{\rm out}=F+\frac{1}{G}\Big(\frac1\eta-1\Big).
\label{outcoupling}
\end{equation}
The difference between the two arrangements is
\begin{equation}
F_{\rm in}-F_{\rm out}=\Big(\frac1\eta-1\Big)\Big(F-\frac1G\Big)
=\Big(\frac1\eta-1\Big)\frac{2N}{G}>0
\label{order}
\end{equation}
for $\eta<1$. A given loss costs more SNR before the amplifier than after it.

\subsection*{8. Chain of spans with in-line amplifiers}

One unit consists of a fibre span of transmission $T$, an input coupling $\eta$, and an amplifier. The fibre is linear and purely absorbing. The gain restores the signal power:
\begin{equation}
G=\frac1{\eta T}.
\label{restore}
\end{equation}
The span and the coupling together form a loss $\eta T$. By \eqref{coupling}, with $\eta$ replaced by $\eta T$, the unit has noise figure
\begin{equation}
F_{\rm u}=\frac{F}{\eta T}=GF=1+2N,\qquad N=n_{\rm sp}(G-1).
\label{unit}
\end{equation}
The unit has overall gain 1, so every denominator in \eqref{friis} is 1 when the stages are complete units. For $k$ identical units,
\begin{equation}
\boxed{F_k=1+k(F_{\rm u}-1)=1+2k\,n_{\rm sp}\Big(\frac1{\eta T}-1\Big).}
\label{chain}
\end{equation}
Each unit adds the same amount $2N$. By \eqref{compose}, the spontaneous photon number per mode at the end is
\begin{equation}
N_k=kN .
\label{Nk}
\end{equation}
Condition \eqref{cond} for the whole chain follows with $G\to1$ and $N\to N_k$:
\begin{equation}
r_k=\frac{KN_k(1+N_k)}{m_0(1+2N_k)}\ll1 .
\label{condk}
\end{equation}
The output SNR with the spontaneous background included is $m_0/[F_k(1+r_k)]$.

\subsection*{9. Numerical illustration}

\paragraph{Data.} A model silica line has $k=10$ spans of 80 km each. The signal has vacuum wavelength 1550 nm and launched power 1 mW, and the counting window is 0.1 ns. Assumed model parameters are a fibre attenuation of 0.2 dB/km, a spontaneous emission factor $n_{\rm sp}=1.5$, an input coupling $\eta=0.8$, and $K=10$ accepted modes.

\paragraph{Single amplifier.} The span loss is 16.0 dB, so $T=0.0251$. Equation \eqref{restore} requires $G=49.8$, or 17.0 dB. Equation \eqref{F} gives
\begin{equation*}
F=2.96,\qquad 10\log_{10}F=4.71\ \text{dB}.
\end{equation*}
The high-gain value $2n_{\rm sp}$ is 4.77 dB. With the input coupling included, $F/\eta=3.70$, or 5.68 dB.

\paragraph{Whole chain.} Each amplifier adds $N=73.1$ spontaneous photons per mode. The chain ends with $N_k=731$, and \eqref{chain} gives
\begin{equation*}
F_k=1460,\qquad 10\log_{10}F_k=31.7\ \text{dB}.
\end{equation*}
The same spans without amplifiers or couplings have $F=T^{-k}$ by \eqref{Floss} and \eqref{friis}, which is 160 dB. The amplified model line has the smaller noise figure.

\paragraph{Output SNR.} The launched signal contains $m_0=P\tau\lambda/(hc)=7.80 \times 10^{5}$ photons per window, where $\lambda$ is the vacuum wavelength. Thus $\mathrm{SNR}_{\rm in}$ is 58.9 dB. The ratio \eqref{condk} is 0.47 percent, below one percent, so the premise of dominant signal-dependent noise is met. The output SNR is
\begin{equation*}
\frac{m_0}{F_k(1+r_k)}=531,\qquad\text{or}\quad 27.2\ \text{dB}.
\end{equation*}